# Why the 4s–3d Change from Ca+ to Sc2+ Needs Core Penetration

**Question.** Potassium-like ions have 18 electrons in argon-like shells and one more outside. In Ca\(^+\) the outer electron occupies 4s in the ground state; in Sc\(^{2+}\) it occupies 3d. For a bare nucleus of charge \(Z\), 3d lies below 4s by \((7/288)Z^2\) hartree, while electron repulsion raises 3d more than 4s by an amount that begins linearly in \(Z\). Does the change of ground state occur because the quadratic term overtakes the linear one?

**Answer.** The quadratic term does place 3d below 4s at large nuclear charge, but its crossing with the linear term does not locate the change. Near \(Z=20\) the terms left out of that comparison are much larger than the energy difference being explained. The location follows from the smaller charge that the outer electron sees outside the core, and from how much extra binding, direct and exchange, 4s and 3d gain from the core beyond that point-charge field.

## The mechanism: one electron and a core

Take a fixed point nucleus and the nonrelativistic Hamiltonian

\[
H=\sum_i\left(-\frac{\hbar^2}{2m}\nabla_i^2-\frac{Ze^2}{4\pi\varepsilon_0r_i}\right)
+\sum_{i<j}\frac{e^2}{4\pi\varepsilon_0r_{ij}} .
\]

The natural units are

\[
a_0=\frac{4\pi\varepsilon_0\hbar^2}{me^2},\qquad
E_h=\frac{e^2}{4\pi\varepsilon_0a_0}=\frac{\hbar^2}{ma_0^2}.
\]

Write \(x=r/a_0\) and measure energies in \(E_h\). In the frozen-core Hartree–Fock model, the core orbitals are those of the 18-electron ion, and the same core is used for both configurations. Adding an electron in orbital \(v\) then adds the energy \(\langle v|F|v\rangle\), with

\[
F=T-\frac Zx+V,\qquad V=\sum_{a\,\mathrm{in\ core}}(2J_a-K_a),\qquad T=-\tfrac12\nabla_x^2 .
\]

The sum runs over spatial orbitals. Both electrons in each orbital repel the outer electron, which gives \(2J_a\); only the one with parallel spin exchanges with it, which gives \(-K_a\). The core orbitals are eigenfunctions of the same \(F\), so the fourth s eigenfunction, 4s, is orthogonal to them. The 3d orbital is orthogonal by its angular form. With eigenvalues \(\varepsilon_v\), the common core energy cancels:

\[
\Delta(Z)=E([\mathrm{Ar}]4s)-E([\mathrm{Ar}]3d)=\varepsilon_{4s}-\varepsilon_{3d}.
\]

Positive \(\Delta\) means that 3d is lower.

Far outside the core, the nucleus and 18 electrons act as a charge \(\zeta=Z-18\). If they acted so at every distance, the energies would be \(-\zeta^2/(2n^2)\), and 3d would always be lower. What can favour 4s is the departure from this point-core field. Define it by

\[
U=\frac{18}{x}-V,\qquad F=T-\frac{\zeta}{x}-U .
\]

This \(U\) is never repulsive. A spherical core electron at radius \(x'\) produces the direct potential \(1/\max(x,x')\), which cannot exceed \(1/x\). The exchange expectation value is a sum of self-repulsions of the product densities \(a^*v\), hence nonnegative, and it enters \(U\) with a plus sign.

Now consider the space spanned by the lowest hydrogenic states of one \(l\), up to principal quantum number \(n\). In that space no expectation value of \(F\) exceeds \(-\zeta^2/(2n^2)\), because subtracting \(U\) cannot raise it. The min–max principle then places the corresponding eigenvalue of \(F\) at or below this value. We can therefore write

\[
\varepsilon_v=-\frac{\zeta^2}{2n^2}-g_v,\qquad g_v\ge0,
\]

and call \(g_v\) the penetration gain. Subtracting the two energies gives

\[
\Delta=\left(\frac1{18}-\frac1{32}\right)\zeta^2+g_{3d}-g_{4s}
=\frac7{288}\zeta^2+g_{3d}-g_{4s}.
\]

The fraction 7/288 appears, but it multiplies the square of the outer charge. From Ca\(^+\) to Sc\(^{2+}\), \(\zeta^2\) rises from 4 to 9, whereas \(Z^2\) rises by only about one tenth.

The gain can be traced to \(U\) without approximation within this model. Let \(\phi\) be the hydrogenic orbital of charge \(\zeta\) with the same \(n,l,m\):

\[
\left(T-\frac{\zeta}{x}\right)\phi=-\frac{\zeta^2}{2n^2}\phi,\qquad
\left(T-\frac{\zeta}{x}-U\right)v=\varepsilon_vv.
\]

Project the second equation on \(\phi\), let the Hermitian operator \(T-\zeta/x\) act to the left, and move its eigenvalue across:

\[
-\langle\phi|U|v\rangle=\left(\varepsilon_v+\frac{\zeta^2}{2n^2}\right)\langle\phi|v\rangle
=-g_v\langle\phi|v\rangle .
\]

Thus \(g_v\langle\phi|v\rangle=\langle\phi|U|v\rangle\). This relation was tested for both orbitals at \(Z=20\) and 21.

Near the nucleus an s wave function tends to a constant, while a d function vanishes as \(x^2\) because of its centrifugal energy \(3/x^2\). In K, 4s therefore reaches the region where \(U\) acts and 3d largely stays outside: \(\langle v|U|v\rangle\) is 0.17 for 4s and 0.02 for 3d. As \(\zeta\) increases, 3d is drawn inward quickly. In Ca\(^+\) it already has about 26% of its charge inside \(1.5\,a_0\), against 3.5% for 4s, and \(\langle v|U|v\rangle\) is 0.78 for 3d and 0.40 for 4s, yet \(g_{4s}\) is still the larger gain. The gain is thus not a measure of how deep the final orbital lies. It is the ratio \(\langle\phi|U|v\rangle/\langle\phi|v\rangle\), counted from the hydrogenic level, and in Ca\(^+\) the overlap \(|\langle\phi|v\rangle|\) is only 0.12 for 4s against 0.70 for 3d.

## The formula: what the expansion in 1/Z says

To obtain the expansion named in the question, scale lengths by \(a_0/Z\), so that \(r=a_0\rho/Z\). Kinetic energy acquires \(Z^2\). Nuclear attraction acquires one \(Z\) from the charge and another from the inverse length. Repulsion acquires only the latter. With \(\lambda=1/Z\),

\[
H=Z^2E_h\left[\sum_i\left(-\tfrac12\nabla_{\rho_i}^2-\frac1{\rho_i}\right)
+\lambda\sum_{i<j}\frac1{\rho_{ij}}\right].
\]

The Fock operator scales in the same way: \(F=Z^2[h_0+\lambda W(\lambda)]\), where \(h_0\) is the hydrogen Hamiltonian and \(W\) is the core repulsion in scaled lengths. It depends on \(\lambda\) because the core orbitals do. Put \(W=W_0+\lambda W_1+\cdots\), and expand the scaled eigenvalue and orbital as

\[
e=e_0+s\lambda+t\lambda^2+\cdots,\qquad v=v_0+\lambda v_1+\cdots,
\]

with \(\langle v_0|v_1\rangle=0\). The terms of order \(\lambda\) and \(\lambda^2\), projected on \(v_0\), give

\[
s=\langle v_0|W_0|v_0\rangle,\qquad
t=\langle v_0|W_1|v_0\rangle+\langle v_0|W_0|v_1\rangle .
\]

Projecting the first-order equation on another hydrogenic state \(k\) gives \((e_k-e_0)\langle k|v_1\rangle=-\langle k|W_0|v_0\rangle\). Therefore

\[
t=\langle v_0|W_1|v_0\rangle+\sum_{k\ne v_0}\frac{|\langle k|W_0|v_0\rangle|^2}{e_0-e_k}.
\]

The sum includes the continuum. The spherical \(W_0\) couples only states of equal \(l\) and \(m\), among which the hydrogenic levels are not degenerate, so no denominator vanishes.

Multiplication by \(Z^2\) gives \(\varepsilon_v=-Z^2/(2n^2)+s_vZ+t_v+O(1/Z)\), and hence

\[
\Delta=\frac7{288}Z^2-bZ+c+O(1/Z),\qquad
b=s_{3d}-s_{4s},\quad c=t_{4s}-t_{3d}.
\]

The coefficient \(s_v\) requires an angular sum. Let \(P_a(\rho)\) be \(\rho\) times the normalized radial function, and define

\[
F^0(a,v)=\iint\frac{P_a^2(\rho)P_v^2(\rho')}{\rho_>}\,d\rho\,d\rho',
\]
\[
G^k(a,v)=\iint P_aP_v(\rho)\frac{\rho_<^k}{\rho_>^{k+1}}P_aP_v(\rho')\,d\rho\,d\rho' .
\]

A closed shell \(a\) holds \(2(2l_a+1)\) electrons in a spherical distribution, so its direct term is \(2(2l_a+1)F^0\). For exchange, summing over the shell's magnetic quantum numbers gives the angular factor \((2l_a+1)P_{l_a}(\cos\gamma)/4\pi\), where \(P_l\) with a numerical index is a Legendre polynomial and \(\gamma\) is the angle between the two positions. By rotational symmetry we may average over the magnetic quantum number of \(v\), which gives \(P_{l_v}(\cos\gamma)/4\pi\). The repulsion supplies \(P_k(\cos\gamma)\). The two solid-angle integrations reduce to \(8\pi^2\int_{-1}^1d(\cos\gamma)\), and the prefactors combine to \(8\pi^2/(4\pi)^2=1/2\). Thus

\[
s_v=\sum_a(2l_a+1)\left[2F^0(a,v)-\sum_kA_kG^k(a,v)\right],
\]
\[
A_k=\frac12\int_{-1}^1P_{l_a}(u)P_k(u)P_{l_v}(u)\,du .
\]

The sum now runs over the shells 1s, 2s, 2p, 3s and 3p. With hydrogenic functions the integrals are rational numbers, and they give

\[
s_{3d}=1.622522,\qquad s_{4s}=0.879639,\qquad b=0.742883 .
\]

Derivatives of the self-consistent eigenvalues at \(\lambda=0\) agree with both screening coefficients. For comparison, 18 electrons placed at the nucleus would give \(18/n^2\), or 2 for 3d and 1.125 for 4s.

## The number: where the two terms cross

Equating the quadratic and linear terms gives

\[
Z_{\mathrm{two}}=\frac{288b}{7}=30.56 .
\]

The posed explanation would therefore keep 4s lowest through \(Z=30\). The full frozen-core calculation, with \(Z\) treated as continuous, crosses at \(Z=20.55\), between the two real ions.

The failure is already visible in the separate energies. At \(Z=20\), two terms give

\[
\varepsilon_{3d}\approx-\frac{400}{18}+20(1.6225)=10.23,\qquad
\varepsilon_{4s}\approx-\frac{400}{32}+20(0.8796)=5.09 .
\]

Both are positive, so neither electron would be bound. The Hartree–Fock values are \(-0.333\) and \(-0.415\).

A point core shows why. Its energy is

\[
-\frac{(Z-18)^2}{2n^2}=-\frac{Z^2}{2n^2}+\frac{18Z}{n^2}-\frac{162}{n^2}.
\]

For 3d at \(Z=20\) the three terms are \(-22.22+40-18=-0.22\). The small result is left after a cancellation of large terms, and dropping the last one destroys it. Although \(\lambda=1/20\) is small, 18 electrons act together, and the relevant ratio in this example is \(18/Z=0.9\).

In the actual expansion the second-order coefficients are \(t_{4s}=-5.004\) and \(t_{3d}=-9.505\), so \(c=4.501\). Response of the outer orbital contributes \(-4.285+5.839=1.554\) to \(c\), and response of the core contributes \(-0.719+3.665=2.946\). With this constant included, the upper root is

\[
Z_{\mathrm{three}}=\frac{b+\sqrt{b^2-4(7/288)c}}{2(7/288)}
=\frac{0.7429+\sqrt{0.1143}}{0.04861}\approx22.2 .
\]

This is much closer, but it still gives Sc\(^{2+}\) the wrong ground state. At \(Z=20\) the three-term value is \(-0.635\), against \(-0.082\) from the full calculation.

At large \(Z\) the expansion works as it should. For \(Z=100\), three terms give 173.268 and the full model 173.321. The differences at \(Z=40\), 60 and 100 are 0.158, 0.095 and 0.053; multiplied by \(Z\), they are 6.3, 5.7 and 5.3. This slow variation is consistent with a leading remainder proportional to \(1/Z\).

There is a limited sense in which the quadratic term does overtake the linear one. From \(Z=20\) to 21 it grows by \(7(21^2-20^2)/288=0.997\), while the linear term contributes \(-0.743\). The remaining terms contribute \(-0.084\), and the total is \(+0.170\). In this accounting the quadratic term drives \(\Delta\) upward. A correct direction of change does not, however, fix where \(\Delta\) vanishes.

## The number: what places the change

In the decomposition by outer charge no term in the table below reaches half a hartree, whereas near \(Z=20\) each of the first three terms of the \(1/Z\) expansion amounts to several hartree or more. In hartree:

| Ion | \(7\zeta^2/288\) | \(g_{3d}\) | \(g_{4s}\) | \(\Delta\) |
|---|---:|---:|---:|---:|
| K | 0.024 | 0.003 | 0.116 | −0.089 |
| Ca\(^+\) | 0.097 | 0.111 | 0.290 | −0.082 |
| Sc\(^{2+}\) | 0.219 | 0.353 | 0.484 | 0.088 |

In K the 3d electron is almost hydrogenic. For a point core its radial density is proportional to \(x^6e^{-2\zeta x/3}\), so its mean radius is \(7/(2\zeta/3)=10.5/\zeta\), in units of \(a_0\). This gives 10.5 for K, and the computed value is 9.55. For Ca\(^+\) and Sc\(^{2+}\) the same formula gives 5.25 and 3.50, but the computed radii are 2.54 and 1.61. In Sc\(^{2+}\) this additional contraction brings the mean radius of 3d to within half a bohr of that of 3p, which is 1.14.

From Ca\(^+\) to Sc\(^{2+}\) the changes are

\[
\delta\Delta=0.1215+0.2423-0.1938=0.1700 .
\]

The point-core gap grows by 0.1215 and the 3d gain by 0.2423. Together they exceed the growth of the 4s gain, 0.1938, by enough to reverse the sign. If \(g_{3d}\) is held at its Ca\(^+\) value while the other terms take their Sc\(^{2+}\) values, \(\Delta=-0.154\). If instead the point-core gap is held, \(\Delta=0.097+0.353-0.484=-0.033\), with the unrounded entries. Within this accounting both increases are needed. These substitutions are not separate physical systems, since the charge that enlarges the gap also draws 3d inward. The exchange part of \(U\) is also needed. If the same core acts on the outer electron through its direct term only, \(g_{3d}\) falls to 0.018 in Ca\(^+\) and 0.108 in Sc\(^{2+}\), \(\Delta(21)=-0.088\), and the sign changes only between \(Z=21\) and 22.

Greater penetration gain for 4s is itself a feature of the low-charge end. Inserting the \(1/Z\) expansion into the definition of \(g_v\) gives

\[
g_v=\left(\frac{18}{n^2}-s_v\right)Z-\left(\frac{162}{n^2}+t_v\right)+O(1/Z).
\]

The coefficients of \(Z\) are \(2-1.6225=0.3775\) for 3d and \(1.125-0.8796=0.2454\) for 4s. At sufficiently large \(Z\), 3d therefore gains more. The full values show the reversal by \(Z=25\): there \(\Delta=1.441\) exceeds \(7(7^2)/288=1.191\), so \(g_{3d}-g_{4s}=0.250\).

## What survives beyond the frozen core

In electronvolts, the frozen-core differences are \(-2.23\) for Ca\(^+\) and \(+2.40\) for Sc\(^{2+}\). When the core is allowed to relax separately in each configuration, they become \(-1.95\) and \(+3.04\). Relaxation thus favours 3d in both ions, by 0.28 and 0.64 eV, but leaves the order unchanged.

It also leaves 7/288 and \(b\) unchanged. At \(\lambda=0\) the relaxed and frozen orbitals are the same hydrogenic functions, and because the relaxed energy is stationary, its first derivative is the repulsion evaluated with them. Relaxation first enters through \(c\).

Correlation and relativity are absent from all these energies, so the large-\(Z\) values describe the model, not real heavy ions. Correlation matters even for the formal expansion: at \(\lambda=0\), 3s, 3p and 3d are degenerate, so \(3s^23p^63d\) has the same energy as \(3s^23p^43d^3\). States of equal symmetry must then be mixed before the first-order energy is found, which can change \(b\). It cannot change 7/288, which depends only on the hydrogenic energies. The values of \(b\), \(c\) and the crossing charges therefore belong to the single-configuration model, and the eV values are not predictions of measured intervals. The numerical output gives the main values to more digits and an independent Gaussian-basis check of the Ca\(^+\) frozen-core levels.

## Table of computed values

```
Energies in hartree (Eh), radii in bohr (a0), unless stated
7/288 = 0.024306 Eh; 1 Eh = 27.21139 eV
4s: screening s, exact integrals = 0.879639 Eh
4s: screening s, SCF derivative  = 0.879639 Eh
4s: second order = -5.0042 Eh
   orbital -4.2851, core -0.7191 Eh
3d: screening s, exact integrals = 1.622522 Eh
3d: screening s, SCF derivative  = 1.622522 Eh
3d: second order = -9.5049 Eh
   orbital -5.8394, core -3.6654 Eh
b = 0.742883 Eh; c = 4.5007 Eh
two-term crossing at Z = 30.564
b^2 - 4(7/288)c = 0.11431 Eh^2
Hartree-Fock crossing at Z = 20.553
Z, Delta Hartree-Fock, two terms, three terms (Eh)
  19    -0.0888    -5.3405    -0.8398
  20    -0.0820    -5.1354    -0.6348
  21     0.0881    -4.8818    -0.3811
  22     0.3380    -4.5795    -0.0789
  25     1.4413    -3.3811     1.1196
  30     4.3270    -0.4115     4.0892
  40    13.8323     9.1736    13.6742
  60    47.5229    42.9270    47.4277
 100   173.3211   168.7672   173.2679
Z=20 4s: two-term valence energy = 5.0928 Eh
Z=20 3d: two-term valence energy = 10.2282 Eh
Z 20->21: quadratic +0.9965, linear -0.7429 Eh
Z 20->21: remaining -0.0836, total +0.1700 Eh
Z, energy 4s, energy 3d (Eh)
  19   -0.14695   -0.05812
  20   -0.41504   -0.33308
  21   -0.76505   -0.85312
Z, (7/288)zeta^2, gain 3d, gain 4s, Delta (Eh)
  19   0.02431   0.00256   0.11570  -0.08884
  20   0.09722   0.11086   0.29004  -0.08196
  21   0.21875   0.35312   0.48380   0.08806
Z=21 Delta with gain 3d held at its Z=20 value = -0.15420 Eh
Z, mean radius 3p, 3d, 4s (a0)
  19   1.4313   9.5491   5.2604
  20   1.2643   2.5380   3.7396
  21   1.1360   1.6139   3.0411
Z=20 Delta frozen core  = -2.230 eV
Z=20 Delta relaxed core = -0.07156 Eh = -1.947 eV
Z=21 Delta frozen core  = 2.396 eV
Z=21 Delta relaxed core = 0.11154 Eh = 3.035 eV
Gaussian check Z=20: 4s -0.41503, 3d -0.33306 Eh
```
